# Heat flow carried by a drifting phonon gas

**The setting.** An infinite, uniform crystal carries phonons with wavevector $\mathbf q$, energy $\omega$ and group velocity $\mathbf v=\partial\omega/\partial\mathbf q$. The algebra uses atomic units ($\hbar=1$) and keeps $k_B$. Occupations $n$ obey the Peierls-Boltzmann equation with three-phonon collisions $1+2\leftrightarrow3$, which conserve energy, $\omega_1+\omega_2=\omega_3$, and crystal momentum up to a reciprocal lattice vector, $\mathbf q_1+\mathbf q_2=\mathbf q_3+\mathbf G$. All wavevectors are reduced to one fixed Brillouin zone. Collisions with $\mathbf G=0$ are called normal (N), the others umklapp (U). This split depends on the chosen zone; the sum of both does not. The net rate of a triad, merging minus splitting, is

$$R=W\left[n_1n_2(1+n_3)-(1+n_1)(1+n_2)n_3\right],\qquad W>0 .$$

Each net event removes one phonon from modes 1 and 2 and adds one to mode 3. The problem asks what resistance to heat flow these collisions can produce.

## (a) What do collisions do to a drifting distribution?

*Evaluate $R$ for $n=1/(e^{x}-1)$ with $x=(\omega-\mathbf u\cdot\mathbf q)/k_BT$, where $\mathbf u\cdot\mathbf q<\omega$ for all modes.*

**Solution.** Since $1+n=e^{x}n$,

$$R=Wn_1n_2n_3\left(e^{x_3}-e^{x_1+x_2}\right)=Wn_1n_2(1+n_3)\left(1-e^{x_1+x_2-x_3}\right).$$

The energies cancel in the exponent, which leaves

$$x_1+x_2-x_3=-\frac{\mathbf u\cdot(\mathbf q_1+\mathbf q_2-\mathbf q_3)}{k_BT}=-\frac{\mathbf u\cdot\mathbf G}{k_BT}.$$

For N collisions $R=0$, triad by triad, at any allowed $\mathbf u$ and not just to first order. The drift is stationary.

For U collisions with $\mathbf u\cdot\mathbf G\neq0$ the rate is nonzero. Each net event changes the total wavevector by $\mathbf q_3-\mathbf q_1-\mathbf q_2=-\mathbf G$, so the momentum along $\mathbf u$ changes at a rate proportional to $-\mathbf u\cdot\mathbf G\,(1-e^{-\mathbf u\cdot\mathbf G/k_BT})\le0$. Umklapp collisions brake the drift.

## (b) Which small deviations survive?

*Linearize the collisions about the Bose distribution $n_0$ and find the deviations that do not decay.*

**Solution.** Write $n=n_0+M\varphi$ with $M=n_0(n_0+1)$. Because $dn_0/dx=-M$, this is, to first order, the replacement $x\to x-\varphi$ in the Bose function. With $n/(1+n)=e^{-x+\varphi}$ and $x_1+x_2=x_3$ in equilibrium,

$$\frac{n_1n_2(1+n_3)}{(1+n_1)(1+n_2)n_3}=e^{\Phi},\qquad \Phi=\varphi_1+\varphi_2-\varphi_3 .$$

Hence $R\simeq\Lambda\Phi$ with $\Lambda=Wn_1n_2(1+n_3)$ taken in equilibrium. Collecting the gains and losses of every mode gives

$$M\dot\varphi=-C\varphi,\qquad \varphi^{T}C\varphi=\sum_{\rm triads}\Lambda\,\Phi^2\ge0 ,$$

where $C$ is a symmetric matrix over the modes and $M$ acts as a diagonal matrix.

A deviation survives if and only if $\Phi=0$ in every triad, that is, if $\varphi$ is additively conserved. Energy, $\varphi=\omega$, always qualifies. For N collisions alone $q_x,q_y,q_z$ qualify too, and $\varphi=\mathbf u\cdot\mathbf q/k_BT$ is the drift of part (a) at small $\mathbf u$. Further invariants exist if some modes are not linked to the rest by collisions.

## (c) How does the heat flux respond to a held gradient with N collisions alone?

*Apply a constant $\partial_xT$ at $t=0$ to a crystal with cubic symmetry. Find $\kappa_N(t)=-J/\partial_xT$, where $J$ is the heat flux.*

**Solution.** The streaming term is $v_x\,\partial_xT\,\partial n_0/\partial T$, and $\partial n_0/\partial T=M\omega/(k_BT^2)$. With $b=\omega v_xM$ and $g=\partial_xT/(k_BT^2)$,

$$M\dot\varphi=-C_N\varphi-g\,b,\qquad J=\frac1V\sum\omega v_xn=\frac{b^{T}\varphi}{V},$$

since equilibrium carries no flux.

A steady state would need $C_N\varphi=-gb$. Multiplying from the left by an invariant $z^T$ gives $0=-g\,z^Tb$, so $b$ must be orthogonal to every invariant. Energy passes, because $\omega^2v_xM$ is odd in $\mathbf q$ and sums to zero. Momentum gives

$$\frac{d}{dt}\left(q_x^{T}M\varphi\right)=-g\,q_x^{T}b .$$

If $q_x^Tb\neq0$, the gradient accelerates the drift without end.

For the flux, split $\varphi=\alpha\,q_x+\varphi_\perp$ with $q_x^TM\varphi_\perp=0$. The momentum equation yields $\alpha=-gt\,(q_x^Tb)/(q_x^TMq_x)$. Split the current in the same way,

$$b=\frac{q_x^Tb}{q_x^TMq_x}\,Mq_x+b_\perp,\qquad q_x^Tb_\perp=0 .$$

The cross terms vanish, so $VJ=\alpha\,q_x^Tb+b_\perp^T\varphi_\perp$, with $M\dot\varphi_\perp=-C_N\varphi_\perp-g\,b_\perp$. Expand $\varphi_\perp$ in eigenvectors $C_Ne_k=r_kMe_k$, normalized by $e_k^TMe_k=1$, and set $\beta_k=e_k^Tb_\perp$. Each amplitude obeys $\dot y_k=-r_ky_k-g\beta_k$, so $y_k=-g\beta_k(1-e^{-r_kt})/r_k$. Therefore

$$\kappa_N(t)=Dt+\frac{1}{Vk_BT^2}\sum_k\beta_k^2\,\frac{1-e^{-r_kt}}{r_k},\qquad D=\frac{(q_x^Tb)^2}{(q_x^TMq_x)\,Vk_BT^2}.$$

The sum is never negative, so $\kappa_N$ grows at least as fast as $Dt$. If energy and momentum are the only invariants and the set of modes is finite, the sum saturates. For $q_x^Tb\neq0$ the steady conductivity is infinite and the thermal resistivity is zero.

N collisions are not idle: they relax the part $b_\perp$. They cannot touch the drift.

## (d) When does the drift carry heat?

*Express $q_x^Tb$ through the entropy for a simple cubic cell of edge $a$, and examine low temperature.*

**Solution.** A mode has entropy $s=k_B[(1+n_0)\ln(1+n_0)-n_0\ln n_0]$. Then $ds/dn_0=k_B\ln[(1+n_0)/n_0]=\omega/T$, while $dn_0/d\omega=-M/(k_BT)$. Hence $\partial s/\partial q_x=-\omega v_xM/(k_BT^2)$ and

$$\Sigma\equiv\frac{q_x^Tb}{k_BT^2V}=-\sum_{\rm branches}\int\frac{d^3q}{(2\pi)^3}\,q_x\frac{\partial s}{\partial q_x}.$$

Integrate by parts over $-\pi/a<q_x<\pi/a$. The entropy is equal on the two faces, so the boundary term is $(2\pi/a)\,s_{\rm face}$. The remaining integral over $q_y,q_z$ turns it into a face average:

$$\Sigma=\frac{\bar s_{\rm zone}-\bar s_{\rm face}}{a^3},$$

where the bars are averages summed over branches. A drift at small speed $u$ has $\varphi=uq_x/k_BT$ and carries the flux $J=u\,q_x^Tb/(Vk_BT)=uT\Sigma$ with no gradient at all.

Entropy falls as $\omega$ rises. If every branch rises towards the $x$ faces, as in the acoustic model below, $\Sigma>0$. A branch that falls towards the faces contributes with the opposite sign. Should the total cancel, $b$ is orthogonal to momentum, and the argument of (c) for an infinite conductivity fails. The overlap is thus a condition of the result.

At low temperature the face modes are frozen out and $\Sigma$ becomes the full entropy density. If in addition all occupied phonons have $\omega=cq$ with one speed $c$, then $\omega v_x=c^2q_x$ and $b=c^2Mq_x$. The whole current is drift, $b_\perp=0$, and $D=c^2\Sigma$. Since the entropy density then varies as $T^3$, it equals one third of the heat capacity density $c_V$, and $\kappa_N=\tfrac13c_Vc^2t$. This is the growth without any collisions: in this limit N collisions do not alter the heat flux.

## (e) Numbers for N collisions alone

*Take $a=3.7$ Å, $T=300$ K, and three branches $\omega=(2c/a)\left[\sum_i\sin^2(q_ia/2)\right]^{1/2}$ with $c=30$, 30 and 46 Å/ps. The speeds are close to the sound speeds of InP along [100] (along [110] its slow transverse wave is nearer 22 Å/ps), but the model's transverse branches lie too high near the zone edge. How does $\kappa_N$ grow?*

**Solution.** The modes lie on a $7\times7\times7$ wavevector grid without $\mathbf q=0$, which gives 1026 modes. Their energies are rounded to multiples of 0.003 eV, so that collisions on the grid conserve energy. The coupling is $W\propto\omega_1\omega_2\omega_3$, scaled so that the mean collision rate, weighted by heat capacity, is 0.02 per ps.

The N collisions of this gas have four invariants, energy and the three momentum components. At a drift of 1 Å/ps the largest net N rate of any mode is zero to rounding. The largest net U rate of any mode is 0.044, relative to the largest N merging rate of any mode, counted over the triads in which it is phonon 1.

The entropies are $\bar s_{\rm zone}=4.172\times10^{-4}$ and $\bar s_{\rm face}=3.704\times10^{-4}$ eV/K per cell. Their difference, $4.68\times10^{-5}$ eV/K, agrees with direct quadrature of the overlap; the rounded grid gives $4.79\times10^{-5}$ eV/K. The overlap is only 11% of the entropy, because at 300 K the face modes are well populated. The flux of the 1 Å/ps drift follows as

$$J=uT\Sigma=\frac{1\times300\times4.79\times10^{-5}}{3.7^3}=2.84\times10^{-4}\ \text{eV/(ps Å}^2),$$

which the full drifting distribution reproduces.

The growth coefficient is $D=0.625$ W/(m K ps), and the sum in $\kappa_N$ saturates at 85 W/(m K). Both numbers belong to this grid: quadrature with the unrounded dispersion gives $D=0.589$ W/(m K ps), and on grids up to $19\times19\times19$ with steps down to 0.0012 eV, at the same mean rate, the sum lies between 80 and 103 W/(m K). At 4000 ps,

$$\kappa_N=0.6249\times4000+85.1=2585\ \text{W/(m K)} .$$

At 100, 200 and 400 ps the formula gives 94.4, 174.8 and 317.9 W/(m K). The sum has not yet saturated at these times: at 400 ps it is $317.9-0.6249\times400=67.9$ W/(m K). As a test, the nonlinear rate equations were integrated in time under a gradient of $10^{-6}$ K/Å; they give the same values to the digits shown.

On this grid the drift makes up 58% of $b^TM^{-1}b$ (54% by quadrature with the unrounded dispersion), which sets the initial slope of $\kappa_N$. The slope therefore falls from $0.625/0.58=1.08$ to 0.625 W/(m K ps) and stays there.

Treating each mode's N collision rate $C_{\lambda\lambda}/M_\lambda$ as a rate of current loss replaces $C_N$ by its diagonal. That gives a steady value, 190 W/(m K) on this grid and 170 to 204 on the finer ones, which is false: the off-diagonal terms return the momentum that the diagonal appears to destroy.

## (f) What changes when umklapp collisions are added?

*Find a lower bound on the steady $\kappa$ for $C=C_N+C_U$, and its behaviour when N collisions are strengthened or U collisions weakened.*

**Solution.** Let U collisions relax all components of momentum, and let $\psi$ solve $C\psi=b$. Then $\varphi=-g\psi$ and $\kappa=b^T\psi/(Vk_BT^2)$. For any trial vector $\chi$,

$$2b^T\chi-\chi^TC\chi=b^T\psi-(\chi-\psi)^TC(\chi-\psi)\le b^T\psi .$$

Choose $\chi=\alpha q_x$. Since $C_Nq_x=0$, the left side is $2\alpha\,q_x^Tb-\alpha^2q_x^TC_Uq_x$, which is largest at $\alpha=q_x^Tb/(q_x^TC_Uq_x)$. Therefore

$$\kappa\ \ge\ \kappa_{\rm floor}=\frac{(q_x^Tb)^2}{(q_x^TC_Uq_x)\,Vk_BT^2}=\frac{D}{\gamma_U},\qquad \gamma_U=\frac{q_x^TC_Uq_x}{q_x^TMq_x}.$$

Here $\gamma_U$ is the rate at which U collisions remove momentum from a drift.

The maximum of the left side over $\chi$ is $b^T\psi$, and it can only fall when $C_N$ is multiplied by a larger factor $\nu$. As $\nu\to\infty$, a finite set of modes forces $\chi$ into the invariants of $C_N$. If these are energy and momentum alone, as in the example, then by symmetry only $q_x$ couples to $b$, and $\kappa$ tends to the floor.

In the example $\gamma_U=0.01408$ per ps, so the floor is $0.6249/0.01408=44.4$ W/(m K); on finer grids and steps it lies between 40 and 44 W/(m K). With the U collisions held fixed:

| N strength $\nu$ | $\kappa$, W/(m K) |
|---|---|
| 1 | 126.2 |
| 10 | 58.2 |
| 100 | 46.4 |
| 10000 | 44.4 |

N collisions do raise the resistivity here. They force the deviation towards the form of a drift, which U collisions then brake at the rate $\gamma_U$, so the resistivity stays below the ceiling $1/\kappa_{\rm floor}=\gamma_U/D$.

The same table shows what happens when U collisions are weakened by a factor $\eta$ and N collisions are held fixed. Because $C_N+\eta C_U=\eta\,(C_N/\eta+C_U)$, the conductivity is the entry for $\nu=1/\eta$ divided by $\eta$. It rises from 126 to 582 for $\eta=0.1$ and to about 4640 W/(m K) for $\eta=0.01$. As $\eta\to0$ it diverges as $D/(\eta\gamma_U)$, in accord with part (c).

Cooling to 100 K lowers $\gamma_U$ to 0.0037 per ps and raises the model's $\kappa$ to about 400 W/(m K) on this grid, or about 460 W/(m K) on a $19\times19\times19$ grid with a step of 0.0012 eV.

## (g) How does the model stand beside a real InP layer?

**Solution.** The model gives $\kappa=126$ W/(m K), or $7.9\times10^{-2}$ eV/(ps Å K), at 300 K. Bulk InP has roughly 70 W/(m K). The model value is not a prediction: the collision rate was chosen, and the cubic cell and the coupling are simplifications.

A real layer first breaks the assumption of an infinite crystal. The crudest estimate gives every phonon the same surface rate, $30/10000=0.003$ per ps for a film 10000 Å thick. This lowers $\kappa$ from 126 to 90 W/(m K), by 28%. With N collisions and this surface rate but no U collisions, $\kappa$ is 258 W/(m K). This is finite, but it is no bulk property: its lower bound, $D/0.003=208$ W/(m K), grows in proportion to the thickness.

For heat flowing along such a film, the uniform rate exaggerates the effect of rough surfaces, because only phonons that reach a surface lose momentum there. In a film very much thicker than the mean free path between N collisions, the drift flows like a viscous fluid, fastest in the middle. Without U collisions, $\kappa$ then grows faster than the thickness; in thinner films it can grow more slowly. The film values above therefore illustrate the uniform-rate model and do not predict the conductivity of a real film.

Three optical branches near 0.04 eV, a rough value for InP, would hold 46% of the heat capacity. They are left out, and so is their scattering of acoustic phonons; the resulting change in $\kappa$ was not computed. Defects and four-phonon collisions are also absent.

Energy rounding has an rms size of $8\times10^{-4}$ eV, about 6% of the mean phonon energy of 0.015 eV, but it shifts the lowest modes by 30%. A $9\times9\times9$ grid with the same coupling and energy step gives 122 W/(m K), 4% lower. The value is not converged when the step is refined together with the grid. At the same mean rate of 0.02 per ps, $\kappa$ is 130 W/(m K) for an $11^3$ grid with 0.002 eV, 140 for $15^3$ with 0.0015 eV and 149 for $19^3$ with 0.0012 eV. Over these three grids the slowest single-mode collision rate falls from $1.2\times10^{-3}$ to $2\times10^{-4}$ per ps. Whether the model's $\kappa$ stays finite in the limit of a fine grid and exact energies is not established here. The mean linewidth, $1.3\times10^{-5}$ eV, is about 0.1% of the mean phonon energy, so treating phonons as particles with definite energies is consistent here.

These corrections change the value found with U collisions, which is finite on the finite grid. They do not supply a bulk resistivity from N collisions alone, which would require the drift to lose momentum or to carry no heat. The values for the $7\times7\times7$ and $9\times9\times9$ grids are in the numerical output.

## Table of computed values

```
cell edge: 3.7 angstrom; temperature: 300 K
sound speeds: [30.0, 30.0, 46.0] angstrom/ps
energy step: 0.003 eV; chosen mean rate: 0.02 1/ps
phonon modes: 1026 on a 7x7x7 grid without q=0
collision triads: N 20444, U 21176
fewest N collision entries of any mode: 6
highest phonon energy: 0.027 eV
drift speed tested: 1.0 angstrom/ps
drift residual / gross rate, N: 1.5e-16
drift residual / gross rate, U: 4.4e-02
heat flux of that drift: 2.839e-04 eV/(ps angstrom^2)
same flux, linear formula: 2.837e-04 eV/(ps angstrom^2)
U momentum loss, nonlinear/linear: 1.0017
invariants of N collisions: 4
slowest decaying N mode: 9.321e-04 1/ps
fastest decaying N mode: 4.422e-02 1/ps
drift share of squared current: 0.580
zone mean entropy: 4.1721e-04 eV/K per cell
face mean entropy: 3.7038e-04 eV/K per cell
their difference: 4.6824e-05 eV/K per cell
overlap by quadrature: 4.6824e-05 eV/K per cell
overlap on rounded 7-grid: 4.7905e-05 eV/K per cell
growth coefficient D: 0.6249 W/(m K ps)
bounded part of N-only kappa: 85.13 W/(m K)
gradient in time integration: 1e-06 K/angstrom
N-only kappa at 100 ps: simulated 94.39, formula 94.39 W/(m K)
N-only kappa at 200 ps: simulated 174.80, formula 174.80 W/(m K)
N-only kappa at 400 ps: simulated 317.88, formula 317.88 W/(m K)
N-only kappa at 4000 ps, formula: 2584.7 W/(m K)
false N-only kappa from linewidths: 189.80 W/(m K)
kappa with U and N times 1: 126.217 W/(m K)
kappa with U and N times 10: 58.203 W/(m K)
kappa with U and N times 100: 46.377 W/(m K)
kappa with U and N times 10000: 44.399 W/(m K)
floor set by U: 44.376 W/(m K)
kappa with N and U: 7.878e-02 eV/(ps angstrom K)
U momentum loss rate at 300 K: 1.408e-02 1/ps
U momentum loss rate at 100 K: 3.684e-03 1/ps
kappa with N and U at 100 K: 396.9 W/(m K)
film: 10000 angstrom; surface rate: 0.0030 1/ps
film kappa, N and surface: 258.3 W/(m K)
film kappa, N, U and surface: 90.50 W/(m K)
optical energy: 0.04 eV; optical share of heat capacity: 0.46
mean phonon energy: 0.0149 eV
mean linewidth hbar*rate: 1.32e-05 eV
rms energy rounding: 8.4e-04 eV
kappa with N and U, 9x9x9 grid: 121.70 W/(m K)
```
